# Image-force lowering of a planar metal–semiconductor barrier by two routes: a program that tests the result

```python
"""Image-force lowering of a planar metal-semiconductor barrier.

Result under test, in Hartree atomic units:
    V(x) = barrier - F*x - 1/(4*eps_image*x)
has its maximum at x0 = 1/(2*sqrt(eps_image*F)), lowered by
sqrt(F/eps_image).  The metal fills x < 0.
F: interface force on an electron, directed into the semiconductor.
eps_image: relative permittivity acting in the image force.
eps_static: relative permittivity acting in the depletion layer.
donors: donor density; bending: total band bending; width: depletion width.
The finite width gives corrections in t = x0/width, also tested here.
"""
import numpy as np
from scipy.constants import physical_constants, k as boltzmann
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
HARTREE_J = physical_constants["Hartree energy"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9


def poisson_mode(k, step, cells, permittivity, metal):
    """Solve u'' - k^2 u = -(4 pi/permittivity) delta on a grid.

    k is the wave number parallel to the interface.  The source is in the
    middle.  Open ends carry the decaying solution; metal sets u(0) = 0.
    """
    size = 2 * cells + 1
    bands = np.ones((3, size))
    bands[1] = -(2 + (k * step) ** 2)
    bands[1, -1] -= 2 * k * step
    bands[2, -2] = 2
    if metal:
        bands[1, 0], bands[0, 1] = 1, 0
    else:
        bands[1, 0] -= 2 * k * step
        bands[0, 1] = 2
    source = np.zeros(size)
    source[cells] = -4 * np.pi * step / permittivity
    return solve_banded((1, 1), bands, source)


def induced_response(distance, permittivity, cells=300):
    """Induced potential energy and force at the position of a unit charge."""
    step = distance / cells
    nodes, weights = np.polynomial.legendre.leggauss(40)
    energy = force = 0.0
    for node, weight in zip(nodes, weights):
        k = 7.5 * (node + 1) / distance
        measure = 7.5 * weight / distance * k / (2 * np.pi)
        induced = (poisson_mode(k, step, cells, permittivity, True)
                   - poisson_mode(k, step, cells, permittivity, False))
        energy += measure * induced[cells]
        slope = (induced[cells + 1] - induced[cells - 1]) / (2 * step)
        force -= measure * slope
    return energy, force


def find_top(field, eps_image, width=np.inf):
    """Locate the barrier top numerically; return position and lowering."""
    def drop(x):
        return 1 / (4 * eps_image * x) + field * x - field * x**2 / (2 * width)
    upper = min(500.0, width / 2)
    best = minimize_scalar(drop, bounds=(0.5, upper), method="bounded",
                           options={"xatol": 1e-8})
    return best.x, best.fun


# Image force from the Poisson equation, then energy as work from infinity.
eps_static = 10.0
test_distance = 10.0
interaction, image_force = induced_response(test_distance, eps_static)
nodes, weights = np.polynomial.legendre.leggauss(4)
inverse_x = (nodes + 1) / (2 * test_distance)
work_energy = sum(
    w / (2 * test_distance) * induced_response(1 / s, eps_static)[1] / s**2
    for s, w in zip(inverse_x, weights))
assert np.isclose(interaction, -1 / (2 * eps_static * test_distance), rtol=1e-4)
assert np.isclose(image_force, -1 / (4 * eps_static * test_distance**2), rtol=1e-4)
assert np.isclose(work_energy, -1 / (4 * eps_static * test_distance), rtol=1e-4)

# Constant field: numerical maximum against the closed formulas.
for field, eps in ((5e-5, 4.0), (2e-4, 10.0), (6e-4, 7.0)):
    top, lowering = find_top(field, eps)
    assert np.isclose(top, 1 / (2 * np.sqrt(eps * field)), rtol=1e-6)
    assert np.isclose(lowering, np.sqrt(field / eps), rtol=1e-10)

# An interior maximum exists only below the critical ratio x0/width.
critical_ratio = 2 / (3 * np.sqrt(3))
scaled_x = np.linspace(0.01, 1, 4001)
top_counts = []
for factor in (0.99, 1.01):
    ratio = factor * critical_ratio
    profile = -(ratio**2 / scaled_x + scaled_x - scaled_x**2 / 2)
    rising = np.diff(profile) > 0
    top_counts.append(int(np.sum(rising[:-1] & ~rising[1:])))
assert top_counts == [1, 0]

donors = 1e-7
barrier = 0.042
zero_bias_bending = 0.04
temperature = 300.0
thermal = boltzmann * temperature / HARTREE_J


def supply(height):
    """Fermi-Dirac supply integral for emission above a barrier."""
    return quad(lambda u: np.log1p(np.exp(-height / thermal - u)),
                0, 60, epsabs=0, epsrel=1e-10)[0]


print("IMAGE ENERGY CHECK")
print(f"distance from metal = {test_distance:.1f} bohr")
print(f"interaction with induced charge = {interaction:.6f} hartree")
print(f"work from infinity = {work_energy:.6f} hartree")
print(f"image force = {image_force:.6e} hartree/bohr")
print("MODEL")
print(f"static permittivity = {eps_static:.1f} (relative)")
print(f"donor density = {donors:.1e} bohr^-3")
print(f"barrier without image force = {barrier:.4f} hartree")
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy = {thermal:.6e} hartree")
print(f"critical x0/W = {critical_ratio:.4f} (dimensionless)")

cases = (("A", 0.04, 10.0), ("B", 0.16, 10.0),
         ("C", 0.64, 10.0), ("D", 0.04, 5.0))
for name, bending, eps_image in cases:
    width = np.sqrt(eps_static * bending / (2 * np.pi * donors))
    field = np.sqrt(8 * np.pi * donors * bending / eps_static)
    x0 = 1 / (2 * np.sqrt(eps_image * field))
    lowering0 = (8 * np.pi * donors * bending
                 / (eps_static * eps_image**2)) ** 0.25
    ratio = x0 / width
    top, lowering = find_top(field, eps_image, width)

    # Rebuild the band drop from donor sheets and their metal countercharge.
    sheets = (np.arange(20000) + 0.5) * width / 20000
    sheet_field = 4 * np.pi * donors * (width / 20000) / eps_static
    assert np.isclose(sheet_field * len(sheets), field, rtol=1e-10)
    assert np.isclose(sheet_field * sheets.sum(), bending, rtol=1e-8)
    sheet_drop = sheet_field * np.minimum(top, sheets).sum()
    assert np.isclose(sheet_drop, field * top - field * top**2 / (2 * width),
                      rtol=1e-5)

    # First-order curvature corrections leave errors of order ratio squared.
    assert abs(top / x0 - (1 + ratio / 2)) < ratio**2
    assert abs(lowering / lowering0 - (1 - ratio / 4)) < 0.2 * ratio**2
    gain = supply(barrier - lowering) / supply(barrier)
    assert np.isclose(gain, np.exp(lowering / thermal), rtol=1e-6)

    print(f"CASE {name}: image permittivity = {eps_image:.1f} (relative)")
    print(f"  bending = {bending:.2f}, reverse bias energy = "
          f"{bending - zero_bias_bending:.2f} hartree")
    print(f"  F = {field:.5e} hartree/bohr; W = {width:.2f} bohr")
    print(f"  constant field: x0 = {x0:.4f} bohr; "
          f"lowering = {lowering0:.6f} hartree")
    print(f"  x0/W = {ratio:.5f} (dimensionless)")
    print(f"  numerical top: x = {top:.4f} bohr = {top * BOHR_NM:.4f} nm")
    print(f"  numerical lowering = {lowering:.6f} hartree"
          f" = {lowering * HARTREE_EV:.4f} eV")
    print(f"  over-the-top emission factor = {gain:.2f} (dimensionless)")
    if name == "A":
        shape_field, shape_eps, shape_x0 = field, eps_image, x0

print("BARRIER SHAPE, CASE A, CONSTANT FIELD")
for multiple in (0.5, 1.0, 2.0):
    x = multiple * shape_x0
    image_part = -1 / (4 * shape_eps * x)
    field_part = -shape_field * x
    print(f"  x = {x:.4f} bohr: image {image_part:.6f}, field "
          f"{field_part:.6f}, V {barrier + image_part + field_part:.6f} hartree")

print("checks complete")
```

Running it gives:

```
IMAGE ENERGY CHECK
distance from metal = 10.0 bohr
interaction with induced charge = -0.005000 hartree
work from infinity = -0.002500 hartree
image force = -2.500010e-04 hartree/bohr
MODEL
static permittivity = 10.0 (relative)
donor density = 1.0e-07 bohr^-3
barrier without image force = 0.0420 hartree
temperature = 300 K
thermal energy = 9.500435e-04 hartree
critical x0/W = 0.3849 (dimensionless)
CASE A: image permittivity = 10.0 (relative)
  bending = 0.04, reverse bias energy = 0.00 hartree
  F = 1.00265e-04 hartree/bohr; W = 797.88 bohr
  constant field: x0 = 15.7905 bohr; lowering = 0.003166 hartree
  x0/W = 0.01979 (dimensionless)
  numerical top: x = 15.9507 bohr = 0.8441 nm
  numerical lowering = 0.003151 hartree = 0.0857 eV
  over-the-top emission factor = 27.56 (dimensionless)
CASE B: image permittivity = 10.0 (relative)
  bending = 0.16, reverse bias energy = 0.12 hartree
  F = 2.00530e-04 hartree/bohr; W = 1595.77 bohr
  constant field: x0 = 11.1655 bohr; lowering = 0.004478 hartree
  x0/W = 0.00700 (dimensionless)
  numerical top: x = 11.2050 bohr = 0.5929 nm
  numerical lowering = 0.004470 hartree = 0.1216 eV
  over-the-top emission factor = 110.53 (dimensionless)
CASE C: image permittivity = 10.0 (relative)
  bending = 0.64, reverse bias energy = 0.60 hartree
  F = 4.01061e-04 hartree/bohr; W = 3191.54 bohr
  constant field: x0 = 7.8952 bohr; lowering = 0.006333 hartree
  x0/W = 0.00247 (dimensionless)
  numerical top: x = 7.9050 bohr = 0.4183 nm
  numerical lowering = 0.006329 hartree = 0.1722 eV
  over-the-top emission factor = 781.97 (dimensionless)
CASE D: image permittivity = 5.0 (relative)
  bending = 0.04, reverse bias energy = 0.00 hartree
  F = 1.00265e-04 hartree/bohr; W = 797.88 bohr
  constant field: x0 = 22.3311 bohr; lowering = 0.004478 hartree
  x0/W = 0.02799 (dimensionless)
  numerical top: x = 22.6550 bohr = 1.1989 nm
  numerical lowering = 0.004446 hartree = 0.1210 eV
  over-the-top emission factor = 107.78 (dimensionless)
BARRIER SHAPE, CASE A, CONSTANT FIELD
  x = 7.8952 bohr: image -0.003166, field -0.000792, V 0.038042 hartree
  x = 15.7905 bohr: image -0.001583, field -0.001583, V 0.038834 hartree
  x = 31.5809 bohr: image -0.000792, field -0.003166, V 0.038042 hartree
checks complete
```
